# Berry connection polarizability: two bands, three bands and the quantum metric: verification in Python

```python
"""
Berry connection polarizability (BCP) of a nondegenerate band n:
    dA_a = G_ab E_b,
    G_ab = 2 e sum_m Re(A^a_nm A^b_mn) / (eps_n - eps_m),  A_mn = i<u_m|d u_n>.
Two bands:   G = 2 e g / (eps_n - eps_m), with g the quantum metric.
Three bands: two models with equal spectrum and equal band projector at all k
             (hence equal metric) have different G.
Electron charge is -e, field energy +e E.r. Energies in eV, lengths in nm,
fields in V/nm (1 MV/cm = 0.1 V/nm), so G is in nm^2/V and e = 1 numerically.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp

LATTICE = 0.32             # nm, rough MoS2 regime
HOPPING = 1.1              # eV, rough
GAP = 1.7                  # eV, rough
GAP_FAR = 2 * GAP          # eV, second gap of the three-band model
FIELD = 0.1                # V/nm
TEMPERATURE = 300.0        # K
SPIN_SPLITTING = 0.15      # eV, rough valence-band splitting
BINDING = 0.5              # eV, rough exciton binding
VEL = LATTICE * HOPPING    # hbar times velocity, eV nm
ELL = VEL / GAP            # interband length, nm

SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0, -1.0]).astype(complex)
AXES = np.eye(2)


def dirac(k, gap=GAP):
    return VEL * (k[0] * SX + k[1] * SY) + gap / 2 * SZ


def tilted_two_band(k):
    """Dirac model with tilt, curvature and anisotropy."""
    scalar = 0.15 * k[0] + 0.04 * k[1]**2
    return (dirac(k) + scalar * np.eye(2) + 0.05 * k[0] * k[1] * SX
            + 0.06 * (k[0]**2 + 0.5 * k[1]) * SZ)


def three_band_xy(x, y, first, second):
    """Energies 0, first, second; lowest state proportional to (1, x, y)."""
    s = np.sqrt(1 + x * x)
    norm = np.sqrt(1 + x * x + y * y)
    e1 = np.array([-x, 1, 0]) / s
    e2 = np.array([-y, -x * y, s * s]) / (norm * s)
    return first * np.outer(e1, e1) + second * np.outer(e2, e2)


def model_a(k):
    return three_band_xy(ELL * k[0], ELL * k[1], GAP, GAP_FAR)


def model_b(k):
    return three_band_xy(ELL * k[0], ELL * k[1], GAP_FAR, GAP)


def linear_kp(k):
    c1, c2 = -GAP * ELL * k[0], -GAP_FAR * ELL * k[1]
    return np.array([[0, c1, c2], [c1, GAP, 0], [c2, 0, GAP_FAR]])


def projector(ham, k, n):
    u = np.linalg.eigh(ham(k))[1][:, n]
    return np.outer(u, u.conj())


def d_projector(ham, k, n, axis, h=1e-4):
    step = h * AXES[axis]
    return (projector(ham, k + step, n) - projector(ham, k - step, n)) / (2 * h)


def metric(ham, k, n):
    dp = [d_projector(ham, k, n, a) for a in range(2)]
    return np.array([[0.5 * np.trace(p @ q).real for q in dp] for p in dp])


def polarized_pair(ham, k, n, axis, field):
    """States in fields +field and -field, phases locked to the same u_n."""
    h0 = ham(k)
    u = np.linalg.eigh(h0)[1][:, n]
    p = np.outer(u, u.conj())
    dp = d_projector(ham, k, n, axis)
    position = 1j * (dp @ p - p @ dp)
    states = []
    for sign in (1, -1):
        w = np.linalg.eigh(h0 + sign * field * position)[1][:, n]
        overlap = np.vdot(u, w)
        states.append(w * overlap.conjugate() / abs(overlap))
    return states


def bcp_definition(ham, k, n, field=0.01, d=0.01):
    """Field derivative of the Berry connection from link phases."""
    result = np.zeros((2, 2))
    for a in range(2):
        for b in range(2):
            left = polarized_pair(ham, k - d * AXES[a], n, b, field)
            right = polarized_pair(ham, k + d * AXES[a], n, b, field)
            plus = np.vdot(left[0], right[0])
            minus = np.vdot(left[1], right[1])
            result[a, b] = -np.angle(plus * minus.conjugate()) / (4 * d * field)
    return result


def bcp_sum(ham, k, n, h=1e-4):
    """Sum over the other bands, with derivatives of the Hamiltonian."""
    eps, u = np.linalg.eigh(ham(k))
    dh = [(ham(k + h * ax) - ham(k - h * ax)) / (2 * h) for ax in AXES]
    result = np.zeros((2, 2))
    for m in range(len(eps)):
        if m != n:
            diff = eps[n] - eps[m]
            conn = np.array([1j * np.vdot(u[:, m], q @ u[:, n]) / diff for q in dh])
            result += 2 * np.outer(conn.conj(), conn).real / diff
    return result


def close(value, reference, rel):
    return np.max(np.abs(np.asarray(value) - reference)) <= rel * np.max(np.abs(reference))


# Two-band theorem, both bands of an asymmetric model, at a generic point.
# Tolerance 2e-4 covers the second-order errors of field and k steps.
k_test = np.array([0.7, -0.4])
eps_test = np.linalg.eigvalsh(tilted_two_band(k_test))
for band in range(2):
    from_metric = 2 * metric(tilted_two_band, k_test, band) / (
        eps_test[band] - eps_test[1 - band])
    assert close(bcp_definition(tilted_two_band, k_test, band), from_metric, 2e-4)

origin = np.zeros(2)
g_dirac = metric(dirac, origin, 0)
G_dirac = bcp_definition(dirac, origin, 0)
assert close(g_dirac, ELL**2 * np.eye(2), 1e-6)
assert close(G_dirac, -2 * VEL**2 / GAP**3 * np.eye(2), 2e-4)

# Three-band pair: same energies and projector, different polarizability.
k_off = np.array([2.0, 1.0])
for k in (origin, k_test, k_off):
    assert np.allclose(np.linalg.eigvalsh(model_a(k)), [0, GAP, GAP_FAR], atol=1e-12)
    assert np.allclose(np.linalg.eigvalsh(model_b(k)), [0, GAP, GAP_FAR], atol=1e-12)
    assert np.allclose(projector(model_a, k, 0), projector(model_b, k, 0), atol=1e-12)
g_three = metric(model_a, origin, 0)
G_a = bcp_definition(model_a, origin, 0)
G_b = bcp_definition(model_b, origin, 0)
expected_a = -2 * ELL**2 * np.diag([1 / GAP, 1 / GAP_FAR])
assert close(g_three, ELL**2 * np.eye(2), 1e-6)
assert close(G_a, expected_a, 2e-4)
assert close(G_b, expected_a[::-1, ::-1], 2e-4)
assert close(bcp_definition(linear_kp, origin, 0), expected_a, 2e-4)

# Closed forms away from the origin.
X, Y = ELL * k_off
s2, n2 = 1 + X**2, 1 + X**2 + Y**2
g_off = metric(model_a, k_off, 0)[0, 0]
G_a_off = bcp_definition(model_a, k_off, 0)[0, 0]
G_b_off = bcp_definition(model_b, k_off, 0)[0, 0]
part1, part2 = 1 / (n2 * s2), X**2 * Y**2 / (n2**2 * s2)
assert close(g_off, ELL**2 * (1 + Y**2) / n2**2, 1e-6)
assert close(G_a_off, -2 * ELL**2 * (part1 / GAP + part2 / GAP_FAR), 2e-4)
assert close(G_b_off, -2 * ELL**2 * (part1 / GAP_FAR + part2 / GAP), 2e-4)

# Matrix bounds and the extra tensor that completes three-band data.
rng = np.random.default_rng(4)
for trial in range(5):
    raw = rng.normal(size=(3, 3, 3)) + 1j * rng.normal(size=(3, 3, 3))
    herm = 0.15 * (raw + raw.conj().transpose(0, 2, 1))

    def random_model(k, c=herm):
        return np.diag([0.0, 2.5, 5.5]) + 0.5 * c[0] + k[0] * c[1] + k[1] * c[2]

    k = np.array([0.2, -0.3])
    eps, vec = np.linalg.eigh(random_model(k))
    d1, d2 = eps[1] - eps[0], eps[2] - eps[0]
    g = metric(random_model, k, 0)
    G = bcp_definition(random_model, k, 0)
    G_sym = (G + G.T) / 2
    assert close(G, bcp_sum(random_model, k, 0), 5e-4)
    assert np.linalg.eigvalsh(-G_sym - 2 * g / d2).min() > -1e-5
    assert np.linalg.eigvalsh(2 * g / d1 + G_sym).min() > -1e-5
    du = [d_projector(random_model, k, 0, a) @ vec[:, 0] for a in range(2)]
    shifted = random_model(k) - eps[0] * np.eye(3)
    M = np.array([[np.vdot(p, shifted @ q).real for q in du] for p in du])
    assert close(G, -2 * ((d1 + d2) * g - M) / (d1 * d2), 5e-4)


# Open chains: response to the full position operator, filled lowest band.
CHAIN_MIX = 0.6


def chain_bloch(phase, first, second):
    return three_band_xy(CHAIN_MIX * np.sin(phase),
                         CHAIN_MIX * (1 - np.cos(phase)), first, second)


def open_chain_shift(cells, first, second):
    """Total displacement per field, nm^2/V, summed over filled states."""
    mesh = 128
    phases = 2 * np.pi * np.arange(mesh) / mesh
    bloch = np.array([chain_bloch(p, first, second) for p in phases])
    hops = np.fft.ifft(bloch, axis=0)
    ham = np.block([[hops[(i - j) % mesh] for j in range(cells)]
                    for i in range(cells)])
    eps, u = np.linalg.eigh(ham)
    x = LATTICE * np.repeat(np.arange(cells), 3)
    filled, empty = u[:, :cells], u[:, cells:]
    x_ov = filled.conj().T @ (x[:, None] * empty)
    return np.sum(2 * abs(x_ov)**2 / (eps[:cells, None] - eps[None, cells:]))


chain_results = []
for pair in ((GAP, GAP_FAR), (GAP_FAR, GAP)):
    bulk = (open_chain_shift(60, *pair) - open_chain_shift(40, *pair)) / 20

    def chain_ham(k, p=pair):
        return chain_bloch(k[0] * LATTICE, *p)

    grid = 2 * np.pi * np.arange(64) / (64 * LATTICE)
    average = np.mean([bcp_sum(chain_ham, np.array([q, 0.0]), 0)[0, 0] for q in grid])
    assert close(bulk, average, 1e-5)
    chain_results.append((bulk, average))
assert abs(chain_results[0][0] / chain_results[1][0] - 1) > 0.05

# Interband tunnelling law exp(-pi mu^2), mu = (gap/2)/sqrt(VEL*field).
mu, end = 0.5, 25.0


def sweep(time, psi):
    return -1j * np.array([mu * psi[0] + time * psi[1], time * psi[0] - mu * psi[1]])


start = np.linalg.eigh(-end * SX + mu * SZ)[1][:, 0]
final = solve_ivp(sweep, (-end, end), start, method="DOP853", rtol=1e-9, atol=1e-11).y[:, -1]
upper = np.linalg.eigh(end * SX + mu * SZ)[1][:, 1]
tunnel_numeric = abs(np.vdot(upper, final))**2
assert abs(tunnel_numeric - np.exp(-np.pi * mu**2)) < 2e-3

# Sizes of neglected effects for the Dirac valley. The field saturation is
# taken at frozen k. The motion of k enters at the same order in the field and
# outweighs it, so the net correction at the valley centre is an increase.
kT = constants.k * TEMPERATURE / constants.e
zener_exponent = np.pi * (GAP / 2)**2 / (VEL * FIELD)
two_level = np.array([[0, FIELD * ELL], [FIELD * ELL, GAP]])
ground = np.linalg.eigh(two_level)[1][:, 0]
shift_full = 2 * ELL * ground[0] * ground[1]
shift_linear = G_dirac[0, 0] * FIELD
G_exact = bcp_sum(dirac, origin, 0)[0, 0]
saturation = shift_full / (G_exact * FIELD) - 1
k_thermal = np.sqrt((GAP / 2 + kT)**2 - (GAP / 2)**2) / VEL
G_thermal = np.trace(bcp_sum(dirac, np.array([k_thermal, 0.0]), 0)) / 2


def change_with_gap(new_gap):
    value = bcp_sum(lambda k: dirac(k, new_gap), origin, 0)[0, 0]
    return 100 * (value / G_exact - 1)


remote = 100 * bcp_sum(lambda k: dirac(k, GAP_FAR), origin, 0)[0, 0] / G_exact

print(f"Lattice constant (rough): {LATTICE:.2f} nm")
print(f"Hopping (rough): {HOPPING:.2f} eV")
print(f"Gap Delta = Delta1 (rough): {GAP:.2f} eV")
print(f"Second gap Delta2: {GAP_FAR:.2f} eV")
print(f"hbar*velocity v: {VEL:.4f} eV nm")
print(f"Interband length ell = v/Delta: {ELL:.5f} nm")
print(f"Field: {FIELD * 10:.1f} MV/cm = {FIELD:.2f} V/nm")
print(f"Two-band metric g_xx at valley centre: {g_dirac[0, 0]:.6f} nm^2")
print(f"Two-band G_xx, lower band, from definition: {G_dirac[0, 0]:.5f} nm^2/V")
print(f"Two-band 2 e g_xx/(eps_n-eps_m): {-2 * g_dirac[0, 0] / GAP:.5f} nm^2/V")
print(f"Two-band displacement at this field: {1000 * shift_linear:.3f} pm")
print(f"Three-band metric g_xx at k=0: {g_three[0, 0]:.6f} nm^2")
print(f"Three-band metric g_yy at k=0: {g_three[1, 1]:.6f} nm^2")
print(f"Model A G_xx at k=0: {G_a[0, 0]:.5f} nm^2/V")
print(f"Model A G_yy at k=0: {G_a[1, 1]:.5f} nm^2/V")
print(f"Model B G_xx at k=0: {G_b[0, 0]:.5f} nm^2/V")
print(f"Model B G_yy at k=0: {G_b[1, 1]:.5f} nm^2/V")
print(f"Model A effective gap -2e g/G, xx: {-2 * g_three[0, 0] / G_a[0, 0]:.3f} eV")
print(f"Model A effective gap -2e g/G, yy: {-2 * g_three[1, 1] / G_a[1, 1]:.3f} eV")
print(f"Off-centre point kx, ky: {k_off[0]:.1f}, {k_off[1]:.1f} nm^-1")
print(f"Off-centre g_xx, both models: {g_off:.6f} nm^2")
print(f"Off-centre G_xx, model A: {G_a_off:.5f} nm^2/V")
print(f"Off-centre G_xx, model B: {G_b_off:.5f} nm^2/V")
print(f"Chain mixing parameter: {CHAIN_MIX:.1f} (dimensionless)")
for name, (bulk, average) in zip("AB", chain_results):
    print(f"Chain {name}, open-chain shift per cell and field: {bulk:.7f} nm^2/V")
    print(f"Chain {name}, zone average of G: {average:.7f} nm^2/V")
print(f"Tunnelling test, mu = {mu:.1f}: numerical probability {tunnel_numeric:.4f}")
print(f"Tunnelling test, exp(-pi mu^2): {np.exp(-np.pi * mu**2):.4f}")
print(f"Zener exponent in example: {zener_exponent:.1f} (dimensionless)")
print(f"Zener probability per passage: {np.exp(-zener_exponent):.1e}")
print(f"Field saturation of displacement, k frozen: {100 * saturation:.4f} %")
print(f"Temperature: {TEMPERATURE:.0f} K, kT = {kT:.5f} eV")
print(f"Thermal excitation factor exp(-Delta/2kT): {np.exp(-GAP / (2 * kT)):.1e}")
print(f"Change of G for a hole of kinetic energy kT: {100 * (G_thermal / G_exact - 1):.1f} %")
print(f"Spin-orbit splitting (rough): {SPIN_SPLITTING:.2f} eV")
print(f"Change of G, gap lowered by half splitting: {change_with_gap(GAP - SPIN_SPLITTING / 2):.1f} %")
print(f"Change of G, gap raised by half splitting: {change_with_gap(GAP + SPIN_SPLITTING / 2):.1f} %")
print(f"Remote band at Delta2 with equal v adds to G: {remote:.1f} %")
print(f"Exciton binding (rough), added to gap: {BINDING:.2f} eV")
print(f"Change of G with that larger gap, fixed v: {change_with_gap(GAP + BINDING):.1f} %")
print("OK")
```

It prints:

```
Lattice constant (rough): 0.32 nm
Hopping (rough): 1.10 eV
Gap Delta = Delta1 (rough): 1.70 eV
Second gap Delta2: 3.40 eV
hbar*velocity v: 0.3520 eV nm
Interband length ell = v/Delta: 0.20706 nm
Field: 1.0 MV/cm = 0.10 V/nm
Two-band metric g_xx at valley centre: 0.042873 nm^2
Two-band G_xx, lower band, from definition: -0.05044 nm^2/V
Two-band 2 e g_xx/(eps_n-eps_m): -0.05044 nm^2/V
Two-band displacement at this field: -5.044 pm
Three-band metric g_xx at k=0: 0.042873 nm^2
Three-band metric g_yy at k=0: 0.042873 nm^2
Model A G_xx at k=0: -0.05044 nm^2/V
Model A G_yy at k=0: -0.02522 nm^2/V
Model B G_xx at k=0: -0.02522 nm^2/V
Model B G_yy at k=0: -0.05044 nm^2/V
Model A effective gap -2e g/G, xx: 1.700 eV
Model A effective gap -2e g/G, yy: 3.400 eV
Off-centre point kx, ky: 2.0, 1.0 nm^-1
Off-centre g_xx, both models: 0.030319 nm^2
Off-centre G_xx, model A: -0.03556 nm^2/V
Off-centre G_xx, model B: -0.01794 nm^2/V
Chain mixing parameter: 0.6 (dimensionless)
Chain A, open-chain shift per cell and field: -0.0191014 nm^2/V
Chain A, zone average of G: -0.0191014 nm^2/V
Chain B, open-chain shift per cell and field: -0.0179771 nm^2/V
Chain B, zone average of G: -0.0179771 nm^2/V
Tunnelling test, mu = 0.5: numerical probability 0.4559
Tunnelling test, exp(-pi mu^2): 0.4559
Zener exponent in example: 64.5 (dimensionless)
Zener probability per passage: 9.9e-29
Field saturation of displacement, k frozen: -0.0297 %
Temperature: 300 K, kT = 0.02585 eV
Thermal excitation factor exp(-Delta/2kT): 5.3e-15
Change of G for a hole of kinetic energy kT: -11.3 %
Spin-orbit splitting (rough): 0.15 eV
Change of G, gap lowered by half splitting: 14.5 %
Change of G, gap raised by half splitting: -12.1 %
Remote band at Delta2 with equal v adds to G: 12.5 %
Exciton binding (rough), added to gap: 0.50 eV
Change of G with that larger gap, fixed v: -53.9 %
OK
```
